# Uniform initial coating of a partial-sphere cavity fed through its mouth

## What dimensions and symmetry fix

Take a sphere of radius $R$ centred at the origin and keep the part of its surface with $z<c$, where $-R<c<R$. This is the cavity wall. Its mouth is the flat disc $z=c$, of radius $a=\sqrt{R^2-c^2}$. For $c>0$ the cavity is deeper than a hemisphere and narrows towards the mouth; for $c<0$ it is a shallow bowl.

Molecules enter at the rate $\Gamma_0$ per unit area, the same at every point of the mouth. They fly in straight lines without meeting one another. On each wall hit a molecule sticks with constant probability $s$, where $0<s\le1$; otherwise it leaves again at once. The wanted quantity is $\Gamma$, the number of molecules striking unit wall area per unit time, counting first and later hits.

The transport is linear, so $\Gamma$ is proportional to $\Gamma_0$. The only lengths are $R$, $c$ and the height $z$ of the wall point, and rotation about the axis removes the azimuth. Hence

$$\Gamma=\Gamma_0\,g\!\left(s,\frac cR,\frac zR\right).$$

The size of the cavity drops out at fixed shape. Symmetry does not remove $z/R$, because the mouth singles out an axis. That $g$ is nevertheless independent of $z$ must come from the geometry of the sphere and from the angular laws.

Both angular laws are taken to be cosine laws. A surface emitting $\Phi$ molecules per unit area and time sends $(\Phi/\pi)\cos\theta$ into unit solid angle at angle $\theta$ from its normal. The factor $1/\pi$ is right because $\int\cos\theta\,d\Omega=\pi$ over a half space. The mouth feeds the cavity in this way with $\Phi=\Gamma_0$, and the wall re-emits in this way whatever the incoming direction was.

## Simple case: every molecule sticks, seen from the bottom

Let $s=1$, so that only the direct flux counts. A mouth element $dA_m$ at distance $L$ from a wall point gives there the flux

$$\frac{\Gamma_0}{\pi}\frac{\cos\theta_m\cos\theta_w}{L^2}\,dA_m=\frac{\Gamma_0}{\pi}\cos\theta_w\,d\Omega ,$$

where $\theta_m$ and $\theta_w$ are the angles of the flight line to the mouth and wall normals. The equality holds because $d\Omega=\cos\theta_m\,dA_m/L^2$ is the solid angle of the element seen from the wall.

From the lowest point, $z=-R$, the mouth fills a cone of half-angle $\alpha$ with $\tan\alpha=a/(R+c)$. The direct flux is

$$\frac{\Gamma_0}{\pi}\int_0^\alpha\cos\theta\,2\pi\sin\theta\,d\theta=\Gamma_0\sin^2\alpha=\Gamma_0\frac{a^2}{a^2+(R+c)^2}.$$

With $a^2=(R-c)(R+c)$ the denominator is $(R+c)(R-c+R+c)=2R(R+c)$, so the flux is $f\Gamma_0$ with

$$f=\frac{R-c}{2R}.$$

Two limits are as they should be. For $c\to-R$ the bowl becomes flat and $f\to1$. For a small mouth, $c\to R$, we have $a^2\approx2R(R-c)$ and $f\approx a^2/(4R^2)$. This is the flux from a small source of area $\pi a^2$ at distance $2R$, namely $\Gamma_0\pi a^2/[\pi(2R)^2]$.

## The same flux at every wall point

Let $\mathbf x$ and $\mathbf y$ be two points of the full sphere, at distance $d$. Then $d^2=2R^2-2\,\mathbf x\cdot\mathbf y$. The inward normal at $\mathbf x$ is $-\mathbf x/R$, and its angle $\theta_x$ to the chord satisfies

$$\cos\theta_x=-\frac{\mathbf x}{R}\cdot\frac{\mathbf y-\mathbf x}{d}=\frac{R^2-\mathbf x\cdot\mathbf y}{Rd}=\frac{d}{2R}.$$

Exchanging the points gives $\cos\theta_y=d/(2R)$ as well. For cosine emission, the fraction exchanged per unit area is therefore

$$\frac{\cos\theta_x\cos\theta_y}{\pi d^2}=\frac{1}{4\pi R^2}. \tag{1}$$

The distance has cancelled. A nearby element is seen at grazing angles and a distant one face on, and on a sphere these effects balance the inverse square.

The mouth is flat, however, and does not lie on the sphere. Call the removed part of the sphere, $z>c$, the missing cap. A ray from a wall point through the mouth has increasing $z$, so it next meets the sphere at $z>c$, on the cap. Conversely, a straight line from the wall to the cap stays inside the sphere and crosses $z=c$, hence crosses the disc. Disc and cap thus fill the same directions at every wall point. The direct flux $(\Gamma_0/\pi)\int\cos\theta_w\,d\Omega$ can be evaluated over the cap, where (1) applies:

$$\Gamma_{\rm direct}=\Gamma_0\frac{A_{\rm cap}}{4\pi R^2}=\Gamma_0\frac{2\pi R(R-c)}{4\pi R^2}=f\,\Gamma_0. \tag{2}$$

This agrees with the bottom point and contains no $z$. The wall area is $A_{\rm wall}=2\pi R(R+c)$, so $f$ is also the ratio of mouth area to wall area:

$$\frac{\pi(R^2-c^2)}{2\pi R(R+c)}=\frac{R-c}{2R}=f.$$

As a numerical test that does not use the cap, I integrated the first expression for the flux over the flat disc for $R=250$ nm and $c=200$ nm. At wall heights $-250$, $-70$ and $110$ nm the result is $0.10000000\,\Gamma_0$ each time, as $f=50/500$ requires.

## Adding re-emission

Now let $0<s\le1$. A wall element at $\mathbf y$ re-emits $(1-s)\Gamma(\mathbf y)$. Any two wall points see each other: their chord lies inside the sphere and below the mouth. In the steady state,

$$\Gamma(\mathbf x)=f\Gamma_0+(1-s)\int_{\rm wall}\Gamma(\mathbf y)\frac{dA_y}{4\pi R^2}. \tag{3}$$

The right side does not depend on $\mathbf x$. Every solution is therefore constant over the wall. Since the wall is the fraction $1-f$ of the full sphere,

$$\Gamma=f\Gamma_0+(1-s)(1-f)\Gamma .$$

Collecting $\Gamma$ and using $1-(1-s)(1-f)=f+s(1-f)$ gives

$$\boxed{\frac{\Gamma}{\Gamma_0}=\frac{f}{f+s(1-f)}} \tag{4}$$

The denominator is positive, so this is the one solution.

The limits have a direct meaning. At $s=1$ the direct flux $f\Gamma_0$ returns. As $s\to0$, $\Gamma\to\Gamma_0$: the cavity fills until its wall receives the same flux as the mouth. A hemisphere has $f=1/2$ and $\Gamma/\Gamma_0=1/(1+s)$.

The result can also be read by generations. Molecules with $k$ earlier wall hits contribute $f\Gamma_0[(1-s)(1-f)]^k$, and the geometric series sums to (4). Each generation is uniform by itself.

Conservation gives another check. By (1), a re-emitted molecule leaves through the mouth with probability $f$. The loss per unit mouth area is thus $(1-s)\Gamma fA_{\rm wall}/A_{\rm mouth}=(1-s)\Gamma$. Deposition uses $s\Gamma A_{\rm wall}/A_{\rm mouth}=s\Gamma/f$. Their sum is $\Gamma[s+(1-s)f]/f=\Gamma_0$, as it must be.

I also followed 400,000 molecules by random ray tracing in each of two cavities, letting them escape when they crossed the actual disc. The wall was divided into six bands of equal area.

| $f$ | $s$ | $\Gamma/\Gamma_0$ from (4) | lowest and highest band |
|---|---|---|---|
| 0.1 | 0.001 | 0.991 | 0.990, 0.994 |
| 0.1 | 0.1 | 0.526 | 0.525, 0.527 |
| 0.1 | 1 | 0.100 | 0.100, 0.101 |
| 0.7 | 0.1 | 0.959 | 0.955, 0.963 |
| 0.7 | 1 | 0.700 | 0.697, 0.703 |

The bands agree with (4) to better than 1% of its value, which is the level of the sampling noise.

## From flux to film

If the film contains $n$ molecules per unit volume, its thickness along the wall normal is

$$h=\frac{s\Gamma}{n}t+O(t^2). \tag{5}$$

The initial growth rate is uniform. The error term is meant at a fixed wall point as $t\to0$. It does not hold uniformly up to the rim: when $s$ is large, a growing lip that overhangs the mouth can shade the wall within a few field-film thicknesses of the edge, even at early times. The restriction to early times matters because the film also grows around the mouth, which becomes narrower and acquires a lip. Equation (2) then no longer applies.

Uniform inside does not mean equal to the film outside. A flat field around the mouth receives $\Gamma_0$, so the cavity film is thinner by the factor (4). The two are nearly equal when $s(1-f)/f\ll1$.

The constancy of $s$ can even be relaxed. If sticking depends on the local flux through the same function $s(\Gamma)$ everywhere, $(1-s)\Gamma$ moves inside the integral in (3), whose right side is still independent of $\mathbf x$. Any steady solution is uniform, though its value no longer follows from (4) with a prescribed $s$.

## Changing the angular laws

With other angular laws the uniformity is in general lost, as two examples show. Consider first a forward-peaked feed, $(2\Gamma_0/\pi)\cos^3\theta_m$ per unit solid angle and mouth area, which carries the same total flux. Let $s=1$ and $f=0.1$. At the bottom $\theta_w=\theta_m$, and the flux is

$$\frac{2\Gamma_0}{\pi}\int_0^\alpha\cos^3\theta\,2\pi\sin\theta\,d\theta=\Gamma_0(1-\cos^4\alpha).$$

Here one power of the cosine has been absorbed by $d\Omega$ and replaced by $\cos\theta_w$. Since $\sin^2\alpha=f$, this equals $\Gamma_0(1-0.9^2)=0.19\,\Gamma_0$. Quadrature over the mouth gives $0.09\,\Gamma_0$ at $z=0$, less than half as much.

Next keep the cosine feed but let the wall re-emit isotropically, with $\Phi/(2\pi)$ per unit solid angle. The flux received from $dA_y$ is

$$\frac{\Phi}{2\pi}\frac{\cos\theta_x}{d^2}dA_y=\frac{\Phi\,dA_y}{4\pi R\,d}.$$

Near elements now count more. A point at the rim lies next to the missing cap and loses more of this contribution than the bottom does. Ray tracing at $f=0.1$, $s=0.1$ gives $0.60\,\Gamma_0$ in the lowest band and $0.54\,\Gamma_0$ in the rim band. At $s=1$ the re-emission law has no influence, since nothing is re-emitted.

## A TiN-coated cavity

Consider titanium nitride grown from TiCl$_4$ with excess NH$_3$ by thermal chemical vapour deposition. The cavity is the one above: $R=250$ nm, $c=200$ nm, $a=150$ nm, $f=0.1$. I take 900 K, partial pressures of 0.01 Torr TiCl$_4$ and 0.05 Torr NH$_3$, a total of 0.1 Torr, and $s=0.001$ for TiCl$_4$.

In a gas at pressure $p$ and temperature $T$, the density is $p/(k_BT)$ and the normal velocity towards a surface, averaged over all molecules with those moving away counted as zero, is $\sqrt{k_BT/(2\pi m)}$, with $m$ the molecular mass. Their product is

$$\Gamma_0=\frac{p}{\sqrt{2\pi mk_BT}}=8.50\times10^{17}\ {\rm cm^{-2}\,s^{-1}}.$$

A film density of 5.2 g/cm$^3$ corresponds to $n=5.06\times10^{22}$ TiN units per cm$^3$. The field therefore grows at

$$\frac{s\Gamma_0}{n}=\frac{10^{-3}\times8.50\times10^{17}}{5.06\times10^{22}}\ {\rm cm/s}=10.1\ {\rm nm/min}.$$

In the cavity, $\Gamma/\Gamma_0=0.1/(0.1+0.001\times0.9)=0.991$, so the rate is 10.0 nm/min. A 10 nm cavity film takes about one minute, while the field receives 10.1 nm.

## How large are the neglected effects?

**Gas collisions and transit.** For $s\to0$ the cavity holds a uniform gas. At molecular speed $v$ its density is $4\Gamma_0/v$, since molecules arrive from all $4\pi$ of solid angle with intensity $\Gamma_0/\pi$. Dividing the number inside by the entry rate gives the mean stay, and multiplying by $v$ gives the mean path $4V/A_{\rm mouth}$. With $V=\pi\int_{-R}^{c}(R^2-z^2)dz=\pi(R+c)^2(2R-c)/3$,

$$\frac{4V}{\pi a^2}=\frac{4(R+c)(2R-c)}{3(R-c)}=\frac{4\times450\times300}{3\times50}\ {\rm nm}=3600\ {\rm nm}.$$

The mean free path $k_BT/(\sqrt2\,\pi\delta^2p)$, taken at the total pressure with a rough collision diameter $\delta=0.5$ nm, is about 840 µm. This means about 0.004 collisions per visit. The factor $\sqrt2$ is for equal molecules. For TiCl$_4$ moving through pure NH$_3$ it would be $\sqrt{1+m/m'}\approx3.5$, with $m'$ the NH$_3$ mass, which raises the estimate to about 0.01. If the remaining 0.04 Torr is H$_2$, the mixture gives about 0.02; collisions remain rare. At the mean speed of 317 m/s the stay lasts 11 ns, negligible against a minute.

**Reaction products and reactant loss.** The reaction $6\,$TiCl$_4+8\,$NH$_3\to6\,$TiN$+24\,$HCl$+$N$_2$ releases four HCl per Ti. If HCl is re-emitted by the cosine law without sticking, and none enters from outside, its wall flux $H$ obeys $H=(1-f)(H+4s\Gamma)$. Hence $H/\Gamma=4s(1-f)/f=0.036$, again uniform. The same balance for NH$_3$, with $4/3$ molecules used per Ti, gives a depletion of 0.07% relative to its own feed.

**Growth at the mouth.** I represented the lip by a straight collar 10.1 nm high, with the same sticking as the wall, and repeated the ray tracing. At $s=1$, with the collar held fixed, the difference between highest and lowest band is 7.9% of the mean, against 1.1% of noise without a collar. At $s=0.001$ the noise in the total flux would hide a small effect. Without sticking the wall flux is exactly $\Gamma_0$, with or without the collar, so I tallied the deficit $\Gamma_0-\Gamma$ instead: the later hits that molecules would have made had they not stuck. Its range over the bands is $4.4\times10^{-5}\,\Gamma_0$ with the collar and $4.5\times10^{-5}\,\Gamma_0$ without, where it is pure sampling noise. This noise is as large as the effect itself: the collar makes the deficit rise smoothly from bottom to rim by about $5\times10^{-5}\,\Gamma_0$, and it raises the mean deficit from $0.0089\,\Gamma_0$ to $0.0093\,\Gamma_0$. Both changes are negligible for the film. The true film edge is rounded and overhangs the mouth, so the collar gives a size, not a correction. In particular, it misses the strong shading that an overhang causes within about one film thickness of the edge. Separately, shrinking both $R$ and $a$ by 10 nm lowers $f$ to 0.094 and changes $\Gamma/\Gamma_0$ from 0.991 to 0.990.

**The real process.** The temperature, pressures, sticking probability and film density are rough values for low-pressure TiN deposition, not data for a particular reactor. Real TiCl$_4$ sticking depends on surface coverage and on the other gases, so a single $s$ is only a rough description. Its value matters greatly for the match to the field: raising $s$ from 0.001 to 0.1 in this cavity lowers $\Gamma/\Gamma_0$ from 0.99 to 0.53, although the model film inside remains initially uniform. Real etched cavities also depart from a sphere, and a remaining mask adds a lip. Surface diffusion and the roughness of the growing film are not included.

Numbers in the example were calculated in double precision.
